**Rotational striations: the quasi-steady assumption**

A crystal that rotates in a thermally asymmetric melt freezes at an oscillating speed. The dopant record in the crystal is often written as k_eff(v(t)), the steady segregation coefficient evaluated at the instantaneous speed v. This step assumes that the solute layer in front of the interface adjusts without delay. The delay is derived below and evaluated for a model of antimony-doped Czochralski silicon rotating at 20 rpm.

**Growth speed and remelting**

Let z be measured in the crystal frame, along the growth direction into the melt. At a fixed off-axis point of the crystal the imposed temperature near the interface is

T = T_m + G(z − v₀t) + ΔT sin ωt,

where G > 0 is the axial gradient, v₀ the mean growth speed, ω the angular speed of the crystal and ΔT the amplitude of an asymmetry fixed in the laboratory. The interface is taken to follow the isotherm T = T_m. Its position is then z = v₀t − (ΔT/G) sin ωt, and its speed is

v(t) = v₀(1 − η cos ωt), η = ωΔT/(Gv₀).

One revolution advances the interface by the striation period λ = 2πv₀/ω. The speed becomes negative during part of each turn, so that the crystal remelts, if η > 1, that is, if ωΔT > Gv₀.

**Where the assumption enters**

Consider a stagnant melt film of thickness δ. Solid and melt have equal density, diffusion in the solid is left out, and the solid takes up dopant at k times the melt concentration at the interface, with 0 < k < 1. Let x be the distance from the interface divided by δ, and C the melt concentration divided by its bulk value. With D the diffusivity in the melt, define

P = v₀δ/D, Ω = ωδ²/D.

In the frame of the interface, with time in units of δ²/D, solute conservation gives

∂C/∂t = C″ + P(v/v₀)C′,
C′(0) = −P(v/v₀)(1 − k)C(0), C(1) = 1.

The quasi-steady assumption deletes ∂C/∂t. At v = v₀ the solution is then

C₀(x) = [k + (1 − k)e^(−Px)]/[k + (1 − k)e^(−P)],

and k_eff = kC₀(0) is the Burton–Prim–Slichter formula. A small relative change of speed ε changes C₀(0) by the relative amount εM, with

M = P(1 − k)/(1 − k + k e^P).

**Restoring the time derivative**

Put v/v₀ = 1 + Re(εe^(iωt)) and C = C₀ + Re(εu e^(iωt)), and keep terms linear in ε. Then

iΩu = u″ + Pu′ + PC₀′,
u′(0) + P(1 − k)[u(0) + C₀(0)] = 0, u(1) = 0.

A particular solution is PC₀′/(iΩ), because C₀′ satisfies the homogeneous steady equation. The homogeneous solutions are e^(−Px/2) sinh(sx) and e^(−Px/2) sinh(s(1 − x)), with s = (P²/4 + iΩ)^(1/2). The two boundary conditions fix their coefficients. Dividing u(0) by its quasi-steady value MC₀(0) gives the response factor

R = (1 − k + k e^P) N/Q,
N = 1 + (P/iΩ)[P/2 + s(e^(−P/2) − cosh s)/sinh s],
Q = s coth s − P(1/2 − k).

For the speed found above, ε = −η. With R = |R|e^(−iφ), the dopant concentration in the solid, relative to its mean, is

1 − ηM|R| cos(ωt − φ).

The quasi-steady result is R = 1, which is the limit Ω → 0.

**The first correction**

For a thin film, P → 0, the response factor reduces to

R = tanh q/q, q = (iΩ)^(1/2),

and its expansion is

R = 1 − iΩ/3 − 2Ω²/15 + …

The first correction is therefore a delay. The dopant oscillation lags the speed by the phase Ω/3, which is a time δ²/(3D). The amplitude changes in second order, |R| = 1 − 7Ω²/90 + …, where the square of the imaginary term has been included.

At finite P the coefficient 1/3 is replaced by b = −lim Im R/Ω for Ω → 0, so that R = 1 − ibΩ to first order.

The expansion of tanh q/q converges for |q| < π/2, the distance to the nearest pole. In Ω this means Ω < π²/4. Beyond that value the closed form is needed. For Ω ≫ 1 it gives |R| ≈ Ω^(−1/2) and a lag approaching π/4.

**The film on a rotating crystal**

The thickness δ depends on ω as well. Treat the crystal as a wide disc rotating in laminar flow under a melt that is at rest far away, with kinematic viscosity ν and Schmidt number Sc = ν/D ≫ 1. Near the disc, von Kármán's flow approaches the surface at the speed aω^(3/2)ν^(−1/2)z², where z is now the distance from the disc and a = 0.51. Without growth, the steady concentration gradient is proportional to exp(−aω^(3/2)ν^(−1/2)z³/(3D)). The stagnant film with the same mass transfer has a thickness equal to the integral of this exponential from zero to infinity:

δ = Γ(4/3)[3/(a Sc)]^(1/3)(ν/ω)^(1/2).

Hence

Ω = Γ(4/3)²(3/a)^(2/3) Sc^(1/3) = 2.60 Sc^(1/3).

The angular speed has cancelled: slower rotation lengthens the period and the diffusion time in the same proportion. Since the prefactor exceeds π²/4, Ω lies outside the convergence range of the thin-film series at every rotation rate in this disc model.

**Size at 20 rpm**

The model parameters are assumed: D = 1.5 × 10⁻⁴ cm²/s, ν = 3 × 10⁻³ cm²/s, k = 0.02, v₀ = 15 µm/s, G = 20 K/cm and ΔT = 0.002 K. The results below belong to this model.

| Quantity | Value |
|---|---|
| Angular speed ω | 2.09 s⁻¹ |
| Striation period λ | 45.0 µm |
| ΔT at the onset of remelting, Gv₀/ω | 0.0143 K |
| Relative speed amplitude η | 0.140 |
| Film thickness δ | 225 µm |
| P | 0.225 |
| Ω | 7.05 |
| First-order coefficient b | 0.361 |
| First correction bΩ | 2.55 |
| Full amplitude factor \|R\| | 0.373 |
| Full phase lag φ | 45.7° |

The speed stays positive, so this example has striations without remelting. The first correction bΩ is larger than the leading term 1. Truncated there, the expansion would give an amplitude factor (1 + b²Ω²)^(1/2) = 2.74, an amplification, whereas the full response is a reduction to 0.373.

The quasi-steady formula predicts a relative dopant amplitude ηM = 3.06 %. The time-dependent film gives ηM|R| = 1.14 %. To lowest (zeroth) order in η, the dopant maxima are displaced from the positions of maximum growth speed by v₀φ/ω = 5.71 µm towards later-grown crystal.

The period λ and the remelt condition ωΔT > Gv₀ are unaffected, because they follow from the interface motion alone. What changes is the conversion between dopant amplitude and speed amplitude. Dividing a measured relative dopant amplitude by M would underestimate η in this model by the factor |R|; dividing by M|R| recovers it, under the premises of linear response and a stagnant film.